# Pressure Ratio for Congruent Sublimation of GaAs into Vacuum

## What fails when the ratio is wrong

A model of a hot GaAs wafer needs the gallium and arsenic pressures that belong to its surface. If they are set equal, the calculated surface loses only 0.73 gallium atoms for each arsenic atom. If gallium is given twice the dimer pressure, because a dimer holds two atoms, it loses 1.47 gallium atoms for each arsenic atom. Either model changes the composition of the solid while claiming to describe steady sublimation. The first error comes from ignoring both the atom count and the masses, the second from ignoring the masses.

For loss as Ga atoms and As$_2$ molecules, with unit evaporation coefficients and no return flux, the correct condition is

$$
r_0=\frac{p_{\rm Ga}}{p_{{\rm As}_2}}
=2\sqrt{\frac{m_{\rm Ga}}{m_{{\rm As}_2}}}\approx1.36 .
$$

Here $p_i$ is the pressure of species $i$ in a vapour that would be in equilibrium with the surface in its present state. It is not a gauge reading in the chamber. The masses $m_i$ are those of one atom or molecule, and $T$ is the wafer temperature.

## From pressure to evaporation flux

Take an ideal vapour of number density $n=p/kT$ in equilibrium with the surface. Let $v$ be the velocity component towards the surface. Molecules with $v>0$ strike it at the rate per unit area

$$
J=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,
e^{-mv^2/2kT}\,dv .
$$

The integral $\int_0^\infty v\,e^{-mv^2/2kT}dv$ equals $kT/m$, so

$$
J=\frac{p}{kT}\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=\frac{p}{\sqrt{2\pi mkT}} .
$$

In equilibrium each species leaves the surface as fast as it is taken up. With a unit coefficient every arriving molecule is taken up, so the evaporation flux is also $J$. When the vapour is pumped away, the arriving flux vanishes. The evaporation flux keeps its value if the surface remains in the same state. This is the assumption that carries an equilibrium pressure over to free sublimation.

## Equal atomic losses

A gallium atom removes one Ga, and a dimer removes two As. Congruent loss, which leaves the composition of the solid unchanged, therefore requires

$$
J_{\rm Ga}=2J_{{\rm As}_2}.
$$

Inserting the flux law gives

$$
\frac{p_{\rm Ga}}{\sqrt{2\pi m_{\rm Ga}kT}}
=\frac{2p_{{\rm As}_2}}{\sqrt{2\pi m_{{\rm As}_2}kT}} .
$$

Both species leave at the same temperature, so $\sqrt{2\pi kT}$ cancels. Multiplying by $\sqrt{m_{\rm Ga}}$ and dividing by $p_{{\rm As}_2}$ gives $r_0$. With atomic weights 69.723 for Ga and 74.9216 for As,

$$
r_0=2\sqrt{\frac{69.723}{149.843}}=2(0.68213)=1.364 .
$$

The factor 2 counts atoms. The square root appears because the lighter gallium atom moves faster and needs less pressure to carry a given flux. The ratio is independent of temperature, although each pressure depends on it strongly.

## The two pressures separately

The ratio is one equation for two unknowns. The second comes from equilibrium with the solid,

$$
{\rm GaAs(s)}\rightleftharpoons{\rm Ga(g)}+\tfrac12{\rm As_2(g)} .
$$

The chemical potentials then satisfy $\mu_{\rm Ga}+\frac12\mu_{{\rm As}_2}=\mu_{\rm GaAs}$. For ideal gases $\mu_i=\mu_i^\circ(T)+kT\ln(p_i/p^\circ)$, where $p^\circ$ is a reference pressure. The chemical potential of the nearly stoichiometric solid depends on $T$ alone to good approximation. Collecting the logarithms gives

$$
p_{\rm Ga}\,p_{{\rm As}_2}^{1/2}=K(T).
$$

Substitution of $p_{\rm Ga}=r_0p_{{\rm As}_2}$ yields $r_0p_{{\rm As}_2}^{3/2}=K$, hence

$$
p_{{\rm As}_2}=\left(\frac{K}{r_0}\right)^{2/3},\qquad
p_{\rm Ga}=r_0\left(\frac{K}{r_0}\right)^{2/3}=r_0^{1/3}K^{2/3}.
$$

$K$ has the dimension of pressure to the power 3/2. A value in Torr$^{3/2}$ must be multiplied by $133.322^{3/2}$, not by 133.322, to reach Pa$^{3/2}$.

A search for equal atomic losses along the curve of fixed $K$, with fluxes integrated numerically over the velocity distribution, does not use the formula for $r_0$. It gives 1.36427 at both 900 K and 800 K, in agreement with the formula.

## Why the surface settles at this ratio

Denote the congruent values by a superscript c and write $p_{\rm Ga}=p_{\rm Ga}^{\rm c}e^u$. Constant $K$ then forces $p_{{\rm As}_2}=p_{{\rm As}_2}^{\rm c}e^{-2u}$. Since $2J_{{\rm As}_2}^{\rm c}=J_{\rm Ga}^{\rm c}$, the excess of gallium loss over arsenic loss is

$$
J_{\rm Ga}-2J_{{\rm As}_2}
=J_{\rm Ga}^{\rm c}\left(e^u-e^{-2u}\right).
$$

Let $N$ be the excess of Ga over As atoms per unit area in the near-surface region. It changes at minus this rate. If the gallium activity rises with gallium excess, then $\chi=du/dN>0$ and

$$
\frac{du}{dt}=-\chi J_{\rm Ga}^{\rm c}\left(e^u-e^{-2u}\right).
$$

The bracket has the sign of $u$, so $u$ moves towards zero from either side. For small $u$ the bracket is $3u$, and the deviation decays at the rate $3\chi J_{\rm Ga}^{\rm c}$. In physical terms, a surface that loses too much arsenic becomes richer in gallium, which raises the gallium loss and lowers the arsenic loss.

Integration of this feedback with constant $\chi$, starting from gallium pressures of $K^{2/3}/3$ and $3K^{2/3}$, ends at 1.36427 in both cases. For the wafer treated below, the second start lies above the pressure of liquid gallium. It therefore tests the feedback equation with droplet formation excluded, not the history of a real wafer.

## Two related cases

**Minimum flux and minimum pressure.** At fixed $T$, constant $K$ means $J_{\rm Ga}=CJ_{{\rm As}_2}^{-1/2}$ with constant $C$. The total molecular flux is stationary when

$$
\frac{d}{dJ_{{\rm As}_2}}\left(CJ_{{\rm As}_2}^{-1/2}+J_{{\rm As}_2}\right)
=-\frac{C}{2}J_{{\rm As}_2}^{-3/2}+1=0 .
$$

Since $CJ_{{\rm As}_2}^{-3/2}=J_{\rm Ga}/J_{{\rm As}_2}$, this is the congruent condition $J_{\rm Ga}=2J_{{\rm As}_2}$. The second derivative is positive, so the point is a minimum.

The same algebra with pressures in place of fluxes puts the minimum total pressure at $p_{\rm Ga}=2p_{{\rm As}_2}$. That is also the composition of vapour formed by GaAs in a closed, initially empty vessel, as long as no liquid forms and the solid keeps its composition: the vapour then holds equal numbers of Ga and As atoms. Direct minimization gives ratios of 1.3643 for the flux and 2.0000 for the pressure. Both provisos are restrictive. With the inputs of the example below, the ratio 2 needs $p_{\rm Ga}=1.22\times10^{-7}$ Torr at 900 K, just above the pressure over liquid gallium, so this state is free of liquid only below about 897 K. A litre of such vapour holds about $10^{12}$ Ga atoms, far fewer than the $6\times10^{14}$ sites in one square centimetre of surface layer, so in a real vessel small changes of surface composition can set the ratio instead. A closed vessel counts atoms present, while free sublimation counts atoms leaving per second.

**A cell with a small hole.** Let GaAs of evaporating area $A$ sit in an isothermal cell with a thin-walled hole of area $a$, in molecular flow. A species has equilibrium flux $J^{\rm eq}$, actual flux $J$ onto the walls, and evaporation coefficient $\alpha$. Assume a well-mixed vapour, so that the same $J$ falls on the sample and on the hole. This suits a cell about as tall as it is wide. It fails for a flat cell, where the hole sees the sample directly and $J$ at the hole stays close to $J^{\rm eq}$ for $\alpha=1$ even when $a$ is not small. In a steady state, net evaporation equals escape:

$$
\alpha A(J^{\rm eq}-J)=aJ
\quad\Rightarrow\quad
J=\frac{J^{\rm eq}}{1+a/(\alpha A)} .
$$

For $a\ll\alpha A$ for both species, the pressures in the cell approach their equilibrium values whatever the coefficients are. Congruent loss through the hole requires $J_{\rm Ga}=2J_{{\rm As}_2}$ for the actual fluxes, so in a well-mixed vapour the pressures really present in the cell have the ratio $r_0$ whatever the value of $a/A$. In a flat cell with unequal coefficients the vapour is not uniform, and the average ratio can differ from $r_0$ by tens of percent. In the well-mixed model, the small hole is needed only for the pressures in the cell to satisfy $p_{\rm Ga}p_{{\rm As}_2}^{1/2}=K$ as well. On an open wafer the coefficients matter.

## The upper temperature limit

The congruent state is stable against the formation of liquid only while its gallium pressure does not exceed $p_L$, the pressure over liquid gallium. This is a thermodynamic limit. Slightly above it the supersaturation is small, and a surface without droplets can remain metastable until they nucleate. Over a modest temperature range take

$$
K\propto e^{-H/kT},\qquad p_L\propto e^{-H_L/kT},
$$

with constant enthalpies $H$ per GaAs unit and $H_L$ per Ga atom. Since $p_{\rm Ga}\propto K^{2/3}$,

$$
\ln\frac{p_{\rm Ga}}{p_L}\bigg|_T
=\ln\frac{p_{\rm Ga}}{p_L}\bigg|_{T_0}
-\frac{2H/3-H_L}{k}\left(\frac1T-\frac1{T_0}\right).
$$

At the limit $T^*$ the left side is zero. Solving for $1/T^*$ gives

$$
\frac1{T^*}=\frac1{T_0}
+\frac{k\,\ln(p_{\rm Ga}/p_L)_{T_0}}{2H/3-H_L}.
$$

This is an upper limit if $2H/3>H_L$, so that the congruent gallium pressure rises faster than $p_L$.

To see what happens on either side, suppose liquid gallium is present. It fixes the gallium pressure at $p_L$, and the solid fixes $p_{{\rm As}_2}=K^2/p_L^2$. The ratio of atomic losses is

$$
\frac{J_{\rm Ga}}{2J_{{\rm As}_2}}
=\frac1{r_0}\frac{p_L}{K^2/p_L^2}
=\frac{p_L^3}{r_0K^2}
=\left(\frac{p_L}{p_{\rm Ga}^{\rm c}}\right)^3 ,
$$

because $(p_{\rm Ga}^{\rm c})^3=r_0K^2$. Below $T^*$ the ratio exceeds one and droplets shrink. Above $T^*$ it is less than one, and the gallium left behind feeds the droplets.

## Worked example: a bare wafer at 900 K

Consider GaAs(001) at 900 K, or 627 °C. The following inputs are rough typical values: $K=3.0\times10^{-11}$ Torr$^{3/2}$ and $p_L=1.2\times10^{-7}$ Torr at 900 K, $H=4.7$ eV, $H_L=2.8$ eV, and lattice constant $a_0=0.565$ nm.

First, $K^{2/3}=9.655\times10^{-8}$ Torr. The congruent pressures are

$$
p_{\rm Ga}=(1.364)^{1/3}(9.655\times10^{-8})
=1.07\times10^{-7}\ {\rm Torr},
$$

$$
p_{{\rm As}_2}=(1.364)^{-2/3}(9.655\times10^{-8})
=7.85\times10^{-8}\ {\rm Torr}.
$$

The flux law gives $J_{\rm Ga}=1.50\times10^{13}$ atoms cm$^{-2}$ s$^{-1}$ and $J_{{\rm As}_2}=7.51\times10^{12}$ molecules cm$^{-2}$ s$^{-1}$. Twice the second equals the first, as required.

A (001) gallium layer has two sites per area $a_0^2$, or $6.265\times10^{14}$ cm$^{-2}$. The loss rate is

$$
\frac{1.502\times10^{13}}{6.265\times10^{14}}
=0.024\ \text{monolayers per second}.
$$

Each such monolayer, with its arsenic, has thickness $a_0/2=0.2825$ nm. The surface recedes by $0.0240\times0.2825\times3600\approx24$ nm/h.

Temperature control matters more for this rate than for the ratio. The rate varies as $T^{-1/2}e^{-(2H/3)/kT}$. With $2H/3=3.13$ eV, raising the wafer from 900 to 910 K multiplies it by about 1.55.

For the temperature limit, $\ln(1.071/1.2)=-0.114$ and $2H/3-H_L=0.333$ eV, so

$$
\frac1{T^*}=\frac1{900\ {\rm K}}
-\frac{(8.617\times10^{-5})(0.114)}{0.333}\ {\rm K^{-1}},
$$

which gives $T^*\approx925$ K, or about 651 °C. This number is fragile because the two pressure curves cross at a small angle. With the other inputs fixed, raising $K$ by 10% moves $T^*$ to 911 K, and lowering it by 10% moves it to 940 K. A 10% change in $K$ is only 0.007 eV in the free energy of the reaction, and the rough $K$ is not known that well. A factor of two, or 0.054 eV, moves $T^*$ in the same formula to about 830 K or 1040 K. Dissolved arsenic lowers the gallium activity of the liquid. An illustrative activity of 0.98 moves $T^*$ to 920 K. This exaggerates the effect: gallium near 925 K dissolves only a few tenths of a percent of arsenic, which shifts $T^*$ by about 1 K. The uncertainty in $p_L$ itself matters more, since a change of $\pm10\%$ moves $T^*$ to 946 K or 902 K.

## Corrections to the ratio

**Evaporation coefficients.** With coefficients $\alpha_i$ the losses balance when $\alpha_{\rm Ga}J_{\rm Ga}=2\alpha_{{\rm As}_2}J_{{\rm As}_2}$, where $J_i$ still denotes the equilibrium flux. Therefore

$$
r=r_0\frac{\alpha_{{\rm As}_2}}{\alpha_{\rm Ga}} .
$$

For $\alpha_{{\rm As}_2}=0.5$ and $\alpha_{\rm Ga}=1$, the ratio falls to 0.68. The gallium pressure becomes $r^{1/3}K^{2/3}$, lower by the factor $0.5^{1/3}=0.79$, and the loss rate falls by the same factor. Using this lower pressure in the formula for $T^*$ raises the limit to about 980 K. This figure depends on the small difference $2H/3-H_L$: changing $H$ by $\pm0.1$ eV moves it to about 965 K or 1000 K.

**Arsenic atoms and tetramers.** If As and As$_4$ also leave with unit coefficients,

$$
J_{\rm Ga}=2J_{{\rm As}_2}+J_{\rm As}+4J_{{\rm As}_4}.
$$

Division by $2J_{{\rm As}_2}$ turns the left side into $r/r_0$. The mass factors are $J_{\rm As}/J_{{\rm As}_2}=\sqrt2\,p_{\rm As}/p_{{\rm As}_2}$ and $J_{{\rm As}_4}/J_{{\rm As}_2}=p_{{\rm As}_4}/(\sqrt2\,p_{{\rm As}_2})$. Hence

$$
\frac r{r_0}=1+\frac{p_{\rm As}}{\sqrt2\,p_{{\rm As}_2}}
+\frac{\sqrt2\,p_{{\rm As}_4}}{p_{{\rm As}_2}} .
$$

The atomic pressure follows from $K_1=p_{\rm As}^2/p_{{\rm As}_2}$. For ideal gases, equality of $2\mu_{\rm As}$ and $\mu_{{\rm As}_2}$ gives $K_1=kT\,z_1^2/z_2$, where $z_i$ is the partition function per unit volume. Taking the fourfold atomic ground state and a nondegenerate electronic state of the dimer,

$$
z_1=\frac4{\lambda_1^3},\qquad
z_2=\frac{1}{\lambda_2^3}\,\frac{IkT}{\hbar^2}\,
\frac{e^{D/kT}}{1-e^{-hc\tilde\nu/kT}} .
$$

Here $\lambda_i=h/\sqrt{2\pi m_ikT}$, $I=m_{\rm As}d^2/2$ is the moment of inertia for bond length $d$, and the rotational factor includes the symmetry number 2. Rough values are $D=4.0$ eV for dissociation from the lowest vibrational level, $d=0.21$ nm and $\tilde\nu=430$ cm$^{-1}$. They give $K_1\approx1.1\times10^{-14}$ Torr and $p_{\rm As}/p_{{\rm As}_2}\approx4\times10^{-4}$. The ratio rises by about 0.03%.

For tetramers, a rough $K_4=p_{{\rm As}_2}^2/p_{{\rm As}_4}=8\times10^{-3}$ Torr gives $p_{{\rm As}_4}/p_{{\rm As}_2}=p_{{\rm As}_2}/K_4\approx10^{-5}$ and a shift of about 0.001%. With these inputs both species can be dropped. The estimates depend exponentially on the dissociation energies. $D=3.8$ eV would raise the atomic shift to 0.1%. The $K_4$ used corresponds to an enthalpy near 220 kJ/mol for As$_4\to2$As$_2$. A value of 250 kJ/mol gives a shift of order 0.1%, and one near 300 kJ/mol would make tetramers important.

**Arsenic in the chamber.** Let As$_2$ at pressure $p_b$ and temperature $T_b$ strike the wafer and condense with unit coefficient. Its flux is $J_b=p_b/\sqrt{2\pi m_{{\rm As}_2}kT_b}$, and the balance is $J_{\rm Ga}=2(J_{{\rm As}_2}-J_b)$. Division by $2J_{{\rm As}_2}$ gives

$$
r=r_0\left[1-\frac{p_b}{p_{{\rm As}_2}}\sqrt{\frac T{T_b}}\right].
$$

The pressure $p_{{\rm As}_2}$ in this formula is the new one, found together with $r$. For $p_b=10^{-9}$ Torr at 300 K it is about $8.0\times10^{-8}$ Torr, and the ratio is 1.335, lower than $r_0$ by 2.2%.

When $J_b$ is much larger than the gallium loss, the balance approaches $J_{{\rm As}_2}=J_b$. Then

$$
p_{{\rm As}_2}\approx p_b\sqrt{T/T_b},\qquad
p_{\rm Ga}=K/\sqrt{p_{{\rm As}_2}} .
$$

For an illustrative $p_b=10^{-5}$ Torr at 300 K, $p_{{\rm As}_2}=1.7\times10^{-5}$ Torr and $p_{\rm Ga}=7.2\times10^{-9}$ Torr. Gallium loss is about 15 times smaller than in vacuum. Only the flux matters, here $J_b=1.7\times10^{15}$ cm$^{-2}$ s$^{-1}$. A real As$_2$ supply is a beam from a hot source, and the same $p_b$ taken at 900 to 1200 K gives a factor of about 11. These factors neglect tetramers, whose share grows with $p_{{\rm As}_2}$. If As$_4$ leaves with unit coefficient, an enthalpy of 250 kJ/mol lowers the factor 15 to about 13 or 14, and one near 300 kJ/mol lowers it to about 4 or 5. The losses remain congruent, but the pressure ratio is far from 1.36.

## Solving the general balance

With unequal coefficients and an arsenic background, put $x=p_{{\rm As}_2}$ and solve

$$
F(x)=\frac{\alpha_{\rm Ga}K}{\sqrt{2\pi m_{\rm Ga}kT\,x}}
-\frac{2\alpha_{{\rm As}_2}x}{\sqrt{2\pi m_{{\rm As}_2}kT}}
+2\alpha_{{\rm As}_2}J_b=0 .
$$

The last term assumes that the uptake coefficient of the background equals the evaporation coefficient. The first term falls with $x$, the second becomes more negative, and the third is constant. $F$ therefore decreases steadily from $+\infty$ to $-\infty$ and has one positive root. A bracketed search in $\ln x$ keeps the pressure positive. The resulting $p_{\rm Ga}=K/\sqrt x$ must then be compared with $p_L$. If it is larger, the state without droplets is at most metastable, and liquid gallium must be included once droplets have nucleated.

## Relation to real wafers

The example lies in the regime of thermal cleaning before molecular-beam epitaxy, where wafers are heated to roughly 600 °C. At 600 °C the same inputs give a recession of about 7 nm/h rather than 24 nm/h. The model describes the bare surface only. While oxide remains, gallium also leaves as Ga$_2$O, which can be much faster than the loss computed here. A real limit of congruent sublimation in the neighbourhood of 900 K is a rough expectation, and the rough $K$ was chosen with that regime in mind. The calculated 925 K is thus not an independent prediction. Cleaning is normally done under an arsenic flux, which breaks the assumption of no return. The estimate above shows that an As$_2$ flux near $10^{15}$ cm$^{-2}$ s$^{-1}$, if taken up by the surface, lowers the gallium loss by an order of magnitude in this model. A tenth of the flux used there gives a factor of about 5 at 900 K. The evaporation coefficients of a real surface can also depend on its reconstruction and steps. For an open wafer, 1.36 should therefore be used as the unit-coefficient, vacuum value, with $r_0\alpha_{{\rm As}_2}/\alpha_{\rm Ga}$ in its place when the coefficients are known. Both values apply only while the resulting $p_{\rm Ga}$ stays below $p_L$. With droplets present the pressure ratio is $p_L^3/K^2$, about 0.97 at 950 K for the inputs above. A gallium coefficient smaller than the arsenic one lowers the limit: $\alpha_{\rm Ga}=0.5$ and $\alpha_{{\rm As}_2}=1$ put $p_{\rm Ga}$ 12% above $p_L$ at 900 K and $T^*$ near 876 K. The remaining values are listed in the numerical output.

## Numbers as computed

```
Atomic weight Ga: 69.723 u
Atomic weight As: 74.9216 u; As2: 149.8432 u
Mass factor sqrt(m_Ga/m_As2): 0.68213
Ratio p_Ga/p_As2, formula: 1.36427
Ratio from root search at 900 K: 1.36427
Ratio from root search at 800 K: 1.36427
Feedback end ratios, As-rich and Ga-rich start: 1.36427, 1.36427
Ratio at minimum molecular flux: 1.3643
Ratio at minimum total pressure: 2.0000
Wafer temperature: 900 K = 627 C
K at 900 K (rough input): 3.0e-11 Torr^1.5
K^(2/3): 9.655e-08 Torr
Enthalpy H (rough input): 4.7 eV
Liquid Ga pressure at 900 K (rough input): 1.2e-07 Torr
Enthalpy H_L (rough input): 2.8 eV
Slope 2H/3 - H_L: 0.3333 eV
Congruent p_Ga: 1.071e-07 Torr
Congruent p_As2: 7.849e-08 Torr
Ga flux: 1.502e+13 atoms/(cm2 s)
As2 flux: 7.508e+12 molecules/(cm2 s)
Lattice constant (rough input): 0.565 nm
Ga sites per (001) layer: 6.265e+14 1/cm2
Loss rate: 0.0240 monolayers/s
Surface recession: 24.4 nm/h
Congruent limit T*: 924.5 K = 651.4 C
T* with K raised 10%: 910.7 K
T* with K lowered 10%: 940.3 K
T* with liquid Ga activity 0.98: 920.1 K
As2 data (rough): 4.0 eV, 0.21 nm, 430 1/cm
As2 dissociation constant: 1.12e-14 Torr
p_As/p_As2: 3.78e-04
Ratio shift from As atoms: 0.0267 %
As4 dissociation constant (rough input): 8e-03 Torr
p_As4/p_As2: 9.81e-06
Ratio shift from As4: 0.00139 %
As2 background (input): 1e-09 Torr at 300 K
p_As2 with background: 7.965e-08 Torr
Ratio with background: 1.3346, shift -2.17 %
Ratio with As2 coefficient 0.5, Ga coefficient 1: 0.6821
```
